## Response of a desorbing adlayer to repulsion, coverage and temperature

**Question.** CO desorbs from the surface of a ruthenium wiring film. Neighbouring molecules repel each other. By what factor does the desorption rate change when (1) the repulsion is doubled in a dilute layer, (2) the coverage is tripled, (3) the repulsion is doubled in a dense layer, and (4) the dense layer is heated?

The adlayer is treated as a model lattice gas. Each site holds at most one molecule. The number $z$ of nearest neighbours of a site is assumed to be 6, as on a triangular lattice. Each pair of occupied neighbouring sites costs an energy $\varepsilon$, with $\varepsilon>0$ for repulsion; its assumed reference value is 3 kJ/mol. An isolated molecule desorbs with an assumed activation energy $E_d$ of 150 kJ/mol. Energies are molar, and $w=\varepsilon/RT$. The reference state has coverage $\theta=1/4$ and temperature 450 K, so that $w$ is 0.802.

### The rate law

Four premises are used.

- The transition state does not interact with the adlayer. A molecule with $n$ occupied neighbours therefore has the barrier $E_d-n\varepsilon$.
- The prefactor $\nu$ is constant.
- The layer stays in internal equilibrium while it desorbs, and all its sites are equivalent, so there is no sublattice order.
- Correlations are treated in the quasi-chemical (Bethe) closure stated below.

With $k_0=\nu e^{-E_d/RT}$, the rate per site is

$$r=k_0\,\theta\,\langle e^{nw}\rangle_{\rm occ},$$

where the average runs over occupied sites.

The first three premises already give an identity. Let $\mu$ be the chemical potential measured from the free energy of an isolated molecule on its site, and let $\lambda=e^{\mu/RT}$. A configuration with a given site occupied and $n$ occupied neighbours has $\lambda e^{-nw}$ times the weight of the same configuration with that site empty. The factor $e^{nw}$ in the rate cancels $e^{-nw}$, and the sum over configurations gives

$$r=k_0(1-\theta)\,e^{\mu/RT}.$$

The closure supplies $\mu$ as a function of coverage. Let $P_{AA}$, $P_{A0}$ and $P_{00}$ be the probabilities that a neighbouring pair of sites is occupied–occupied, occupied–empty (in that order) and empty–empty. Then $P_{AA}=\theta-P_{A0}$ and $P_{00}=1-\theta-P_{A0}$. The closure has two parts: the neighbours of a site are independent once the state of that site is given, and

$$\frac{P_{AA}P_{00}}{P_{A0}^2}=e^{-w}.$$

Inserting $P_{AA}$ and $P_{00}$ gives a quadratic equation for $P_{A0}$. Its root that tends to $\theta(1-\theta)$ as $w\to0$ is

$$P_{A0}=\frac{2\theta(1-\theta)}{1+b},\qquad b=\sqrt{1-4\theta(1-\theta)(1-e^{-w})}.$$

Each neighbour of an occupied site contributes the factor

$$S=\frac{P_{AA}e^{w}+P_{A0}}{\theta}=\frac{2(1-\theta)}{1+b-2\theta},$$

and independence turns the average into a product of $z$ such factors:

$$\boxed{\,r=\nu e^{-E_d/RT}\,\theta\left[\frac{2(1-\theta)}{1+b-2\theta}\right]^z\,}$$

Comparison with the identity gives $e^{\mu/RT}=\theta S^z/(1-\theta)$.

For $z=2$ the closure is exact. An infinite chain has the transfer matrix elements $T_{00}=1$, $T_{0A}=T_{A0}=\sqrt\lambda$ and $T_{AA}=\lambda e^{-w}$. With the leading eigenvalue $\Lambda$ and its normalised eigenvector $v$, the pair probabilities are $P_{ij}=v_iT_{ij}v_j/\Lambda$. The eigenvector components cancel in $P_{AA}P_{00}/P_{A0}^2$, which leaves $e^{-w}$. The chain is a Markov chain, so the two neighbours of a site are independent once its state is given.

### Two tools for predicting the response

Write $G=S^z$ for the factor by which the interaction multiplies the rate. Differentiation at fixed coverage gives

$$\frac{\partial\ln G}{\partial w}=z\,s,\qquad s=\frac{b-1+2\theta}{2b}=\frac12-\frac{1-2\theta}{2b}.$$

Since $b^2-(1-2\theta)^2=4\theta(1-\theta)e^{-w}>0$, we have $b>|1-2\theta|$ and hence $0<s<1$. More repulsion therefore raises the rate at every coverage between 0 and 1.

The root $b$ falls as $w$ grows. Below half coverage $s$ then falls, and each further portion of repulsion has less effect on $\ln G$. Above half coverage $s$ rises, and each further portion has more effect. At half coverage $s=1/2$ and $G=e^{zw/2}$.

If the arrangement of the molecules were frozen while $w$ increased, the slope of $\ln G$ would be $2z\theta/(1+b)$, the mean number of neighbours of a desorbing molecule. The actual slope is lower by

$$z\,\frac{(1-b)(1+b-2\theta)}{2b(1+b)},$$

which is positive for repulsion, because the molecules rearrange to avoid one another. In the reference state the frozen slope is 1.70 and the actual slope is 1.04.

The second tool is a symmetry between molecules and vacancies. The root $b$ is unchanged when $\theta$ is replaced by $1-\theta$, and multiplying the two forms of $S$ gives

$$S(\theta)\,S(1-\theta)=e^{w}.$$

A result at coverage 1/4 thus fixes the corresponding one at 3/4.

### Change 1: repulsion doubled at coverage 1/4

**Reasoning.** The rate rises, because each occupied neighbour now lowers the barrier by twice as much. The slope of $\ln G$ falls as $w$ grows, so the slope at the reference state gives an upper bound:

$$1<\frac{r(2\varepsilon)}{r(\varepsilon)}<e^{zsw}.$$

The bound is 2.30.

**Calculation.** The factor $G$ goes from 2.77 to 5.38, and the rate rises by a factor of 1.94. The first portion of repulsion, from zero to $\varepsilon$, multiplied the rate by 2.77; the second, equal portion multiplies it by less.

A mean-field layer, in which every barrier is lowered by $z\theta\varepsilon$, has $r=k_0\theta e^{z\theta w}$ and would respond by a factor of 3.33. Its slope $z\theta$ agrees with $zs$ at $w=0$ but does not fall afterwards.

The falling slope also leads to a ceiling. For $w\to\infty$ at $\theta<1/2$, $b\to1-2\theta$ and $S\to(1-\theta)/(1-2\theta)$. At coverage 1/4 the factor $G$ therefore stays below $(3/2)^6$, or 11.4, for any strength of repulsion within the premises.

### Change 2: coverage tripled, from 1/4 to 3/4

**Reasoning.** Three times as many molecules can desorb, which gives a factor of 3. The molecules also have more neighbours, so the rise exceeds 3. The symmetry relation expresses the whole change through the reference state:

$$\frac{r(3/4)}{r(1/4)}=\frac{3\,e^{zw}}{G(1/4)^2}.$$

At coverage 1/4, $s$ starts at 1/4 for $w=0$ and falls, so $1<G(1/4)<e^{zw/4}$. Hence

$$3e^{zw/2}<\frac{r(3/4)}{r(1/4)}<3e^{zw},$$

which places the factor between 33.3 and 369.

**Calculation.** At coverage 3/4 the factor $G$ is 44.4. The rate rises by a factor of 48.0. Of this, 3 comes from the number of molecules and 16.0 from their interaction.

### Change 3: repulsion doubled at coverage 3/4

**Reasoning.** The rate rises again. Above half coverage the slope of $\ln G$ increases with $w$, so its value before the change gives a lower bound, while $s<1$ gives an upper one:

$$e^{zsw}<\frac{r(2\varepsilon)}{r(\varepsilon)}<e^{zw}.$$

The factor lies between 53.3 and 123.

**Calculation.** The rate rises by a factor of 63.2. The symmetry relation provides a check: the responses to doubling at coverages 1/4 and 3/4 must multiply to $e^{zw}$, and the product of 1.94 and 63.2 is 123. The same change of $\varepsilon$ thus acts far more strongly on the dense layer than on the dilute one.

### Change 4: the dense layer heated

The temperature is raised from 450 K to 470 K at coverage 3/4, with $\varepsilon$ back at its reference value.

**Reasoning.** Heating acts in two opposite ways. It raises $k_0$, and it lowers $w$ and with it $G$. The apparent activation energy at fixed coverage combines both:

$$E_{\rm app}=-\frac{\partial\ln r}{\partial(1/RT)}=E_d-z\varepsilon s.$$

Here $E_{\rm app}$ is 135.1 kJ/mol before heating. It is positive, so the rate rises, but by less than in a layer without interaction. During heating $w$ falls, $s$ falls with it at this coverage, and $E_{\rm app}$ increases but stays below $E_d$, since $s>0$. With $T'$ for the higher temperature and $\Delta=1/RT-1/RT'$,

$$e^{E_{\rm app}\Delta}<\frac{r(T')}{r(T)}<e^{E_d\Delta},$$

where $E_{\rm app}$ is taken at the lower temperature. The bounds are 4.650 and 5.507.

**Calculation.** The factor $k_0$ rises by 5.507, while $G$ changes by a factor of 0.8446. Their product, the response of the rate, is 4.651.

### Answer

| Change | Held fixed | Bounds from reasoning | Calculated factor |
|---|---|---|---|
| $\varepsilon$ doubled | $\theta=1/4$, $T$ | 1 to 2.30 | 1.94 |
| $\theta$ from 1/4 to 3/4 | $\varepsilon$, $T$ | 33.3 to 369 | 48.0 |
| $\varepsilon$ doubled | $\theta=3/4$, $T$ | 53.3 to 123 | 63.2 |
| $T$ raised by 20.0 K | $\theta=3/4$, $\varepsilon$ | 4.65 to 5.51 | 4.65 |

All four changes raise the rate of the model layer. The coverage decides how strongly the repulsion acts: below half coverage each further portion of repulsion has less effect on $\ln G$, and above half coverage it has more.